# Appendix: From single-dipole to collective relaxation times

**Conventions.** A classical liquid of $N$ identical rigid molecules is in canonical equilibrium at temperature $T$, without a magnetic field. Molecule $i$ carries a permanent dipole of fixed magnitude $\mu$ along the unit vector $\mathbf u_i$. The sample is isotropic on average, so $\langle u_{iz}\rangle=0$, and SI units are used. The variables are the $N$ components $A_i=u_{iz}$, collected in a column $A$. Their linear combinations include each single dipole and the total dipole $M_z=\mu\sum_i A_i$. The correlation matrix is $C_{ij}(t)=\langle A_i(t)A_j(0)\rangle$, with $S=C(0)$. A hat denotes the integral over time from $0$ to $\infty$. A correlation time is the time integral of a normalised correlation function:

$$\tau_s=\frac{\hat C_{11}}{S_{11}},\qquad \tau_M=\frac{\int_0^\infty\langle M_z(t)M_z(0)\rangle\,dt}{\langle M_z^2\rangle}.$$

All correlations are taken to decay to zero with convergent time integrals.

## Problem 1. Correlation times from the Mori equation

Express $\hat C$ through the static matrix $S$ and the time integral of the memory matrix. Check the result for one variable with an exponential memory.

**Solution.** Let $\mathcal P$ project on the variables $A$, and let $\mathcal Q=1-\mathcal P$. With $\mathcal L$ the generator of the motion, $\dot A=\mathcal L A$, the Mori equation contains the fluctuating rate $F(t)=e^{t\mathcal Q\mathcal L}\mathcal Q\dot A$ and the memory matrix $K(t)=\langle F(t)F^{\mathsf T}(0)\rangle$.

The $A_i$ are even under time reversal and the $\dot A_i$ are odd. Hence $\langle\dot A_iA_j\rangle=0$. The frequency matrix of the Mori equation vanishes, and $\mathcal Q\dot A=\dot A$. What remains is

$$\frac{dC(t)}{dt}=-\int_0^t K(t')\,S^{-1}C(t-t')\,dt'.$$

Integrate over $t$ from $0$ to $\infty$. The left side gives $-S$, because $C(\infty)=0$. The convolution on the right gives the product of the two time integrals:

$$-S=-\hat K S^{-1}\hat C\quad\Longrightarrow\quad \boxed{\hat C=S\,\hat K^{-1}S}.$$

For one variable with $S=s$ and $\hat K=k$, the correlation time is $\hat C/s=s/k$.

As a check, take $K(t)=\dfrac{2s}{9\tau_c^2}e^{-t/\tau_c}$, so that $k=2s/(9\tau_c)$. The Mori equation with $C(0)=s$ is solved by

$$C(t)=s\left(2e^{-t/(3\tau_c)}-e^{-2t/(3\tau_c)}\right).$$

Its normalised time integral is $6\tau_c-\tfrac32\tau_c=\tfrac92\tau_c$, which equals $s/k$.

## Problem 2. The collective time

Use the equivalence of the molecules to find $\tau_M$.

**Solution.** Exchanging the labels of two identical molecules leaves the ensemble, the dynamics and the set of variables unchanged. Each of the matrices $S$ and $\hat K$ therefore has one common diagonal element and one common off-diagonal element:

$$S_{ij}=s\,[\delta_{ij}+(1-\delta_{ij})f],\qquad
\hat K_{ij}=k\,[\delta_{ij}+(1-\delta_{ij})\dot f].$$

Isotropy gives $s=\langle u_{1z}^2\rangle=1/3$. The pair factors are

$$f=\frac{\langle u_{1z}u_{2z}\rangle}{\langle u_{1z}^2\rangle},\qquad
\dot f=\frac{\int_0^\infty\langle F_1(t)F_2(0)\rangle\,dt}{\int_0^\infty\langle F_1(t)F_1(0)\rangle\,dt}.$$

The dot on $\dot f$ is part of its name: it marks a correlation of rates of change and does not mean $df/dt$. Both matrices are taken to be positive definite.

Let $v=(1,1,\dots,1)^{\mathsf T}$. Each row of $S$ contains one diagonal element and $N-1$ off-diagonal ones, and the same holds for $\hat K$. Therefore

$$Sv=s\,g\,v,\quad g=1+(N-1)f;\qquad \hat Kv=k\,\dot g\,v,\quad \dot g=1+(N-1)\dot f.$$

Since $M_z=\mu v^{\mathsf T}A$, the static fluctuation is

$$\langle M_z^2\rangle=\mu^2v^{\mathsf T}Sv=N\mu^2 s\,g.$$

Thus $g=\langle M^2\rangle/(N\mu^2)$ is the static dipole correlation factor of the sample. By Problem 1, the time integral of the collective correlation function is

$$\mu^2v^{\mathsf T}S\hat K^{-1}Sv=N\mu^2\,\frac{s^2g^2}{k\,\dot g}.$$

Division by $\langle M_z^2\rangle$ gives

$$\boxed{\tau_M=\tau_0\,\frac{g}{\dot g}},\qquad \tau_0=\frac{s}{k}.$$

One factor $g$ cancels in the division. Static correlation that increases $g$ lengthens $\tau_M$ at fixed $\tau_0$ and $\dot g$. Correlation of the rates that increases $\dot g$ shortens it.

## Problem 3. The single-dipole time and the Kivelson–Madden relation

The time $\tau_0$ contains the diagonal memory element of the $N$-variable description. Find its relation to the single-dipole time $\tau_s$ at finite $N$, and then take $N\to\infty$ at bounded $g$ and at $\dot g$ bounded above and away from zero.

**Solution.** The matrices $S$ and $\hat K$ have common eigenvectors. Besides $v$, there are $N-1$ independent vectors whose elements sum to zero. On these, $S$ has the eigenvalue $s(1-f)$ and $\hat K$ has the eigenvalue $k(1-\dot f)$. All diagonal elements of $\hat C$ are equal, so $\hat C_{11}$ is the trace divided by $N$:

$$\frac{\tau_s}{\tau_0}=\frac1N\,\frac{g^2}{\dot g}+\frac{N-1}{N}\,\frac{(1-f)^2}{1-\dot f}.$$

The definitions of $g$ and $\dot g$ give

$$1-f=\frac{N-g}{N-1},\qquad 1-\dot f=\frac{N-\dot g}{N-1}.$$

After insertion, the two terms have the common denominator $N\dot g(N-\dot g)$. The numerator is

$$g^2(N-\dot g)+\dot g(N-g)^2=N\left[g^2-2g\dot g+N\dot g\right]
=N\left[\dot g(N-\dot g)+(g-\dot g)^2\right].$$

Hence

$$\boxed{\frac{\tau_s}{\tau_0}=1+\frac{(g-\dot g)^2}{\dot g\,(N-\dot g)}}.$$

Positive definiteness of $\hat K$ implies $0<\dot g<N$, so $\tau_s\ge\tau_0$, with equality for $g=\dot g$. Under the stated bounds the second term vanishes as $N\to\infty$, and $\tau_0$ may be replaced by $\tau_s$:

$$\boxed{\tau_M=\tau_s\,\frac{g}{\dot g}=\tau_s\,\frac{1+Nf}{1+N\dot f}}.$$

This is the Kivelson–Madden relation. In the last form $N-1$ has been replaced by $N$. This is permitted in the limit because $f$ and $\dot f$ are then of order $1/N$. A pair correlation of order $1/N$ changes $\tau_M$ at leading order because $N-1$ partners contribute to it.

The derivation uses time integrals and makes no assumption about the shape of the decay. Neither correlation function has to be exponential.

## Problem 4. What $\dot g$ measures

Show that (a) the rates of different molecules are uncorrelated at equal times, (b) ordinary dynamics cannot replace projected dynamics in $\dot f$, and (c) $\dot g$ can nevertheless differ from 1.

**Solution.** (a) For a rigid molecule with angular velocity $\boldsymbol\omega_i$,

$$F_i(0)=\dot u_{iz}=(\boldsymbol\omega_i\times\mathbf u_i)_z,$$

which is linear in $\boldsymbol\omega_i$. The kinetic energy is a sum of one-molecule terms quadratic in the velocities. At fixed positions and orientations, the canonical distribution of the angular velocities is therefore a product of Gaussians with zero mean. For $i\ne j$ the average factorises and vanishes:

$$K_{ij}(0)=\langle\dot u_{iz}\dot u_{jz}\rangle=0.$$

A deviation of $\dot g$ from 1 thus comes from correlation that develops at later times.

(b) With ordinary dynamics, stationarity gives $\langle\dot A_i(t)\dot A_j(0)\rangle=-\ddot C_{ij}(t)$. Its time integral is

$$-\int_0^\infty\ddot C_{ij}\,dt=\dot C_{ij}(0)-\dot C_{ij}(\infty)=0.$$

The first term vanishes by time reversal and the second by the decay of correlations. The ratio defining $\dot f$ would become $0/0$. The projected evolution $e^{t\mathcal Q\mathcal L}$ is what gives the ratio a meaning.

(c) Consider a model memory with decay time $\tau_c$, amplitude $\kappa$ and coupling number $a$, where $-1<a\le1$:

$$K_{11}(t)=\kappa e^{-t/\tau_c},\qquad (N-1)K_{12}(t)=\kappa a\,\frac{t}{\tau_c}\,e^{-t/\tau_c}.$$

The cross term vanishes at $t=0$, as (a) requires. The time integrals are $\kappa\tau_c$ and $\kappa a\tau_c$, so $\dot g=1+a$. If the time-integrated cross memory vanishes, here for $a=0$, then $\dot g=1$ and the relation reduces to $\tau_M=g\,\tau_s$.

## Problem 5. The micro–macro step

The fluctuation of $M$ depends on the surroundings of the sample. Let the liquid fill a large sphere of volume $V$, embedded in a continuum of frequency-independent relative permittivity $\epsilon_c$. Find how $g$ and $\tau_M$ depend on $\epsilon_c$, and relate $\tau_M$ to the dielectric relaxation time of the liquid.

**Solution.** Let external sources produce the uniform field $E_p$ in the empty cavity; the coupling energy is $-M_zE_p$. The uniform polarisation $P=M_z/V$ adds its depolarisation field and the reaction field of the continuum:

$$E=E_p-\frac{P}{3\epsilon_0}+\frac{2(\epsilon_c-1)}{2\epsilon_c+1}\,\frac{P}{3\epsilon_0}
=E_p-\frac{P}{\epsilon_0(2\epsilon_c+1)}.$$

With $P=\epsilon_0(\epsilon-1)E$, the response is

$$\chi\equiv\frac{P}{E_p}=\epsilon_0\,\frac{(\epsilon-1)(2\epsilon_c+1)}{2\epsilon_c+\epsilon}.$$

**Static part.** Let $\epsilon_s$ be the static relative permittivity of the liquid. The classical fluctuation theorem, $\langle M_z^2\rangle=Vk_BT\,\chi(0)$, and $\langle M_z^2\rangle=N\mu^2g/3$ give

$$g(\epsilon_c)=\frac{3\epsilon_0Vk_BT}{N\mu^2}\,\frac{(\epsilon_s-1)(2\epsilon_c+1)}{2\epsilon_c+\epsilon_s}.$$

The Kirkwood factor $g_K$ belongs to a sphere embedded in a continuum with the liquid's own static permittivity: $g_K=g(\epsilon_s)$.

**Dynamic part.** Let $p$ be the Laplace variable, with $p=i\omega$ for a field varying as $e^{i\omega t}$. Linear response gives $\chi(p)=\chi(0)[1-p\,\hat\Phi(p)]$, where $\hat\Phi(p)$ is the Laplace transform of the normalised correlation function of $M_z$. Its value at $p=0$ is $\tau_M$, so $\tau_M=-\chi'(0)/\chi(0)$. Define the dielectric relaxation time by

$$\tau_D=-\frac{1}{\epsilon_s-1}\left.\frac{d\epsilon}{dp}\right|_{p=0}.$$

For a Debye liquid, $\epsilon=1+(\epsilon_s-1)/(1+p\tau_D)$, this is the Debye time. Since

$$\frac{d\ln\chi}{dp}=\frac{d\epsilon}{dp}\left[\frac1{\epsilon-1}-\frac1{2\epsilon_c+\epsilon}\right]
=\frac{d\epsilon}{dp}\,\frac{2\epsilon_c+1}{(\epsilon-1)(2\epsilon_c+\epsilon)},$$

it follows that

$$\tau_M(\epsilon_c)=\tau_D\,\frac{2\epsilon_c+1}{2\epsilon_c+\epsilon_s}.$$

The factors $g$ and $\tau_M$ depend on $\epsilon_c$ in the same way, so $\tau_M/g$ is independent of the surroundings. By Problem 3 this ratio equals $\tau_s/\dot g$. If $\tau_s$ is the same for all surroundings in the large-sample limit, so is $\dot g$.

For $\epsilon_c=\epsilon_s$ the relation reads $\tau_M=\tau_s\,g_K/\dot g$, and

$$\boxed{\tau_D=\frac{3\epsilon_s}{2\epsilon_s+1}\,\tau_M=\frac{3\epsilon_s}{2\epsilon_s+1}\,\frac{g_K}{\dot g}\,\tau_s}.$$

A sphere in a conducting continuum, $\epsilon_c\to\infty$, has $\tau_M=\tau_D$. A collective time must therefore be combined with the $g$ of the same surroundings.

## Problem 6. Application to a model of water

Represent water by rigid dipoles with the assumed Kirkwood factor $g_K=$ 2.7 and an assumed single-dipole time $\tau_1$ between 4 and 5 ps. Here $\tau_1$ is the time $\tau_s$ of the preceding problems; the index 1 denotes the first-rank orientational correlation $\langle\mathbf u_1(t)\cdot\mathbf u_1(0)\rangle$. The static permittivity is assumed to be $\epsilon_s=$ 80.

(a) Find $\tau_M$ and $\tau_D$ for an assumed $\dot g=$ 1. (b) Find the frequency of maximum loss for a Debye liquid. (c) Find the finite-size correction for an assumed sample of 1000 molecules. (d) Find the $\dot g$ that would follow from a made-up reading $\tau_D=$ 9 ps.

**Solution.** (a) For the sphere embedded in a continuum of permittivity $\epsilon_s$, the collective time is $\tau_M=g_K\tau_1$. The conversion factor to the dielectric time is $3\epsilon_s/(2\epsilon_s+1)=$ 1.49.

(b) The loss of a Debye liquid is

$$\epsilon''=(\epsilon_s-1)\,\frac{\omega\tau_D}{1+\omega^2\tau_D^2}.$$

It is largest at $\omega\tau_D=1$, that is, at the frequency $\nu_{\max}=1/(2\pi\tau_D)$. The results for the two ends of the assumed range are:

| $\tau_1$ (ps) | $\tau_M$ (ps) | $\tau_D$ (ps) | $\nu_{\max}$ (GHz) |
|---|---|---|---|
| 4 | 10.8 | 16.1 | 9.89 |
| 5 | 13.5 | 20.1 | 7.91 |

(c) With $g=g_K$ and $\dot g=1$, Problem 3 gives

$$\frac{\tau_s}{\tau_0}-1=\frac{(g_K-1)^2}{N-1}.$$

For the assumed sample this is 0.29 percent. At a given $\tau_s$, the finite-sample $\tau_M=\tau_0g_K$ is smaller than $g_K\tau_s$ by the factor $\tau_0/\tau_s=$ 0.9971.

(d) Solving the result of Problem 5 for the dynamic factor gives

$$\dot g=\frac{3\epsilon_s}{2\epsilon_s+1}\,\frac{g_K\tau_1}{\tau_D}.$$

The made-up reading would require $\dot g=$ 1.79 for the shorter $\tau_1$ and $\dot g=$ 2.24 for the longer one. Both values exceed 1, so the time-integrated cross memory of different molecules would be positive. Omitting the factor $3\epsilon_s/(2\epsilon_s+1)$ would give 1.20 and 1.50 instead, because it would treat $\tau_D$ as the collective time of the embedded sphere.

For the assumed parameters with $\dot g=1$, the Kivelson–Madden relation thus gives a collective time from 10.8 to 13.5 ps for the embedded sphere, and a dielectric relaxation time from 16.1 to 20.1 ps.